# The LeRoy–Bernstein law and fitting C6 to near-dissociation levels: test program

```python
"""Near-dissociation (LeRoy-Bernstein) law for a potential tail -Cn/R^n, n > 2:

    eps_v = [ k_n (vD - v) / Cn^(1/n) ]^(2n/(n-2)),
    k_n   = (n-2) sqrt(pi/(2 mu)) Gamma(1+1/n) / Gamma(1/2+1/n)   (hbar = 1)

eps_v : binding energy of vibrational level v, measured down from dissociation
vD    : WKB vibrational index at threshold (not an integer in general)
mu    : reduced mass;  Cn : tail coefficient
Model wells: V = C2n/R^(2n) - Cn/R^n, with C2n = Cn^2/(4 depth).
Internal units are hartree atomic units. Levels come from diagonalization.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import gamma

HARTREE_CM = physical_constants["hartree-inverse meter relationship"][0] / 100
BOHR_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10
MU = 40000.0
C6 = 2000.0
DEPTH = 0.002
WELL6 = (6, C6, DEPTH)
WELL5 = (5, 250.0, DEPTH)
WELL3 = (3, 4.0, DEPTH)
GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(400)


def potential(r, well):
    n, cn, depth = well
    return cn**2 / (4 * depth) * r**(-2.0 * n) - cn * r**(-1.0 * n)


def bound_levels(well, step=0.012):
    """Binding energies, deepest first; sinc grid in x = ln R."""
    r = np.exp(np.arange(np.log(6.0), np.log(3000.0), step))
    index = np.arange(r.size)
    diff = index[:, None] - index[None, :]
    sign = 1.0 - 2.0 * (np.abs(diff) % 2)
    square = np.where(diff == 0, 1, diff)**2
    minus_d2 = np.where(diff == 0, np.pi**2 / 3, 2 * sign / square) / step**2
    kinetic = (minus_d2 + 0.25 * np.eye(r.size)) / np.outer(r, r) / (2 * MU)
    energy = np.linalg.eigvalsh(kinetic + np.diag(potential(r, well)))
    return -energy[energy < 0]


def turning_points(eps, well):
    n, cn, depth = well
    c2n = cn**2 / (4 * depth)
    root = np.sqrt(cn**2 - 4 * c2n * eps)
    inner = ((cn + root) / (2 * c2n))**(-1 / n)
    outer = (2 * eps / (cn + root))**(-1 / n)
    return inner, outer


def orbit_integral(eps, well, power, r_low=None):
    """Integral of (-eps - V)^power dR up to the outer turning point."""
    inner, outer = turning_points(eps, well)
    middle = 0.5 * np.log(inner * outer)
    half = 0.5 * np.log(outer / inner)
    low = -np.pi / 2
    if r_low is not None:
        low = np.arcsin((np.log(r_low) - middle) / half)
    width = 0.5 * (np.pi / 2 - low)
    theta = low + width * (GAUSS_X + 1)
    r = np.exp(middle + half * np.sin(theta))
    local = -eps - potential(r, well)
    return np.sum(GAUSS_W * width * local**power * r * half * np.cos(theta))


def wkb_index(eps, well):
    return np.sqrt(2 * MU) / np.pi * orbit_integral(eps, well, 0.5) - 0.5


def wkb_threshold_index(well):
    """Zero-energy action from the zero of V to infinity, R = R0 exp(t^2)."""
    n, cn, depth = well
    r_zero = (cn / (4 * depth))**(1 / n)
    t = 3.5 * (GAUSS_X + 1)
    r = r_zero * np.exp(t**2)
    root = np.sqrt(np.maximum(-potential(r, well), 0.0))
    action = np.sum(GAUSS_W * 3.5 * root * r * 2 * t)
    return np.sqrt(2 * MU) / np.pi * action - 0.5


def k_factor(n):
    return ((n - 2) * np.sqrt(np.pi / (2 * MU))
            * gamma(1 + 1 / n) / gamma(0.5 + 1 / n))


def law(v, v_d, well):
    n, cn, _ = well
    return (k_factor(n) * (v_d - v) / cn**(1 / n))**(2 * n / (n - 2))


def tail_integral(n):
    return np.sqrt(np.pi) * gamma(0.5 + 1 / n) / (n * gamma(1 + 1 / n))


def threshold_shift(well):
    """WKB index minus level number when a level sits exactly at E = 0."""
    v_d = wkb_threshold_index(well)
    number = int(np.floor(v_d))

    def far_slope(index):
        mass = MU * ((index + 0.5) / (v_d + 0.5))**2

        def q(x):
            r = np.exp(x)
            return 2 * mass * r * r * potential(r, well) + 0.25

        start = np.log(6.5)
        solution = solve_ivp(lambda x, y: [y[1], q(x) * y[0]],
                             (start, np.log(3000.0)), [1.0, np.sqrt(q(start))],
                             method="DOP853", rtol=1e-9, atol=1e-9)
        return solution.y[1, -1] + 0.5 * solution.y[0, -1]

    return brentq(far_slope, number - 0.2, number + 0.5, xtol=1e-7) - number


def fit_c6(levels, chosen, with_cubic):
    """Least squares v = vD - a y [- g y^3], y = eps^(1/3).

    Returns C6, vD and the last coefficient: g with the cubic term, else a.
    """
    y = levels[chosen]**(1 / 3)
    columns = [np.ones_like(y), -y]
    if with_cubic:
        columns.append(-y**3)
    answer = np.linalg.lstsq(np.array(columns).T, chosen.astype(float),
                             rcond=None)[0]
    return (answer[1] * k_factor(6))**6, answer[0], answer[-1]


# Beta-function value of the tail integral against direct quadrature
mp.mp.dps = 30
for n in (3, 4, 5, 6):
    direct = mp.quad(lambda x: 1 / mp.sqrt(x**(-n) - 1), [0, 0.5, 1])
    assert abs(float(direct) / tail_integral(n) - 1) < 1e-7

# Levels of the main well and their convergence with the grid
levels = bound_levels(WELL6)
finer = bound_levels(WELL6, step=0.010)
assert levels.size == finer.size
grid_change = np.max(np.abs(levels / finer - 1))
assert grid_change < 1e-4
v_d = wkb_threshold_index(WELL6)
last = levels.size - 1

# WKB quantization against diagonalization, away from threshold
index_error = np.array([wkb_index(e, WELL6) - v for v, e in enumerate(levels)])
assert np.max(np.abs(index_error[5:last - 1])) < 0.01

# Level density: derivative of the index, period integral, tail formula
v_probe = last - 3
e_probe = levels[v_probe]
shift = 1e-3 * e_probe
density_difference = (wkb_index(e_probe - shift, WELL6)
                      - wkb_index(e_probe + shift, WELL6)) / (2 * shift)
prefactor = np.sqrt(2 * MU) / (2 * np.pi)
period = orbit_integral(e_probe, WELL6, -0.5)
density_full = prefactor * period
density_tail = prefactor * C6**(1 / 6) * tail_integral(6) * e_probe**(-2 / 3)
assert abs(density_difference / density_full - 1) < 1e-4
assert abs(density_tail / density_full - 1) < 0.01
outer_probe = turning_points(e_probe, WELL6)[1]
outer_share = orbit_integral(e_probe, WELL6, -0.5, outer_probe / 2) / period
assert outer_share > 0.9

# The law without any fitted number, for three tails
comparison = []
for well, low, high, tolerance in ((WELL3, 15, 30, 0.01),
                                   (WELL5, 3, 8, 0.02),
                                   (WELL6, 1, 7, 0.03)):
    eps = levels if well is WELL6 else bound_levels(well)
    threshold = wkb_threshold_index(well)
    distance = threshold - np.arange(eps.size)
    chosen = np.where((distance > low) & (distance < high))[0]
    worst = np.max(np.abs(law(chosen, threshold, well) / eps[chosen] - 1))
    exponent = np.polyfit(np.log(distance[chosen]), np.log(eps[chosen]), 1)[0]
    expected = 2 * well[0] / (well[0] - 2)
    assert worst < tolerance
    assert abs(exponent / expected - 1) < 0.02
    comparison.append((well, chosen[0], chosen[-1], worst, exponent, expected))

# Leading short-range correction, closed form against the action integral
r_zero = (C6 / (4 * DEPTH))**(1 / 6)
gamma_short = (prefactor * r_zero**4 / np.sqrt(C6) * np.sqrt(np.pi)
               * gamma(-2 / 3) / (6 * gamma(-1 / 6)))
e_small = 1e-8
gamma_action = (v_d - wkb_index(e_small, WELL6)
                - C6**(1 / 6) * e_small**(1 / 3) / k_factor(6)) / e_small
assert abs(gamma_action / gamma_short - 1) < 0.02

# Quantum shift of the threshold, and failure of the law for the last level
shift6, shift5 = threshold_shift(WELL6), threshold_shift(WELL5)
assert abs(shift6 - 1 / 8) < 0.003
assert abs(shift5 - 1 / 6) < 0.003
last_ratio = law(last, v_d, WELL6) / levels[last]
assert last_ratio > 1.2

# C6 from the levels: four choices of window and fit form
high_window = np.arange(last - 6, last)
deep_window = np.arange(last - 18, last - 12)
last_window = np.arange(last - 5, last + 1)
cubic_window = np.arange(last - 9, last - 2)
fits = [("line, high levels", high_window, fit_c6(levels, high_window, False)),
        ("line, deep levels", deep_window, fit_c6(levels, deep_window, False)),
        ("line, with last level", last_window,
         fit_c6(levels, last_window, False)),
        ("with cubic term", cubic_window, fit_c6(levels, cubic_window, True))]
errors = [abs(result[0] / C6 - 1) for _, _, result in fits]
assert errors[0] < 0.03 and errors[3] < 0.01
assert errors[1] > errors[0] and errors[2] > errors[0]

# A deeper well with the same tail must return the same C6
deeper_well = (6, C6, 0.003)
deeper = bound_levels(deeper_well)
deeper_window = np.arange(deeper.size - 10, deeper.size - 3)
deeper_fit = fit_c6(deeper, deeper_window, True)
deeper_v_d = wkb_threshold_index(deeper_well)
assert abs(deeper_v_d - v_d) > 1
assert abs(deeper_fit[0] / C6 - 1) < 0.015

print(f"reduced mass = {MU:.0f} m_e")
print(f"input C6 = {C6:.0f} E_h a0^6; well depth = {DEPTH} E_h")
print(f"C12 = {C6**2 / (4 * DEPTH):.4e} E_h a0^12; zero of V = {r_zero:.4f} a0")
print(f"1 E_h = {HARTREE_CM:.3f} cm^-1")
print(f"number of levels = {levels.size}; WKB vD = {v_d:.4f}")
print(f"largest relative change on finer grid = {grid_change:.1e}")
print(f"I_6 = {tail_integral(6):.6f}; k_6 = {k_factor(6):.6e} atomic units")
print(f"law coefficient eps/(vD-v)^3 = "
      f"{law(v_d - 1, v_d, WELL6) * HARTREE_CM:.6f} cm^-1")
print("v | eps (cm^-1) | law, no fit (cm^-1) | outer R (a0) | WKB index - v")
for v in range(last - 9, last + 1):
    print(f"{v} | {levels[v] * HARTREE_CM:.5g} | "
          f"{law(v, v_d, WELL6) * HARTREE_CM:.5g} | "
          f"{turning_points(levels[v], WELL6)[1]:.2f} | {index_error[v]:.4f}")
print(f"last level: law / computed = {last_ratio:.3f}")
print(f"v={v_probe}: -dv/deps full = {density_full / HARTREE_CM:.4f} cm, "
      f"tail only = {density_tail / HARTREE_CM:.4f} cm")
print(f"v={v_probe}: share of period beyond half outer R = {outer_share:.4f}")
print(f"gamma closed form = {gamma_short / HARTREE_CM:.6f} cm; "
      f"from action = {gamma_action / HARTREE_CM:.6f} cm")
print(f"threshold shift: n=6 {shift6:.5f}, n=5 {shift5:.5f} (index units)")
for well, first, final, worst, exponent, expected in comparison:
    print(f"n={well[0]}, Cn={well[1]:g} E_h a0^n, v={first}-{final}: "
          f"exponent {exponent:.4f} (law {expected:.4f}), "
          f"worst error {100 * worst:.3f} %")
for label, window, result in fits:
    print(f"{label}, v={window[0]}-{window[-1]}: C6 = {result[0]:.1f} E_h a0^6, "
          f"error {100 * (result[0] / C6 - 1):+.2f} %, vD = {result[1]:.4f}")
print(f"fitted cubic coefficient = {fits[3][2][2] / HARTREE_CM:.6f} cm")
print(f"cubic-fit C6 converted = "
      f"{fits[3][2][0] * HARTREE_CM * BOHR_ANGSTROM**6:.4e} cm^-1 Angstrom^6")
print(f"deeper well, depth {deeper_well[2]} E_h: levels = {deeper.size}, "
      f"WKB vD = {deeper_v_d:.4f}")
print(f"deeper well, v={deeper_window[0]}-{deeper_window[-1]}: "
      f"C6 = {deeper_fit[0]:.1f} E_h a0^6, "
      f"error {100 * (deeper_fit[0] / C6 - 1):+.2f} %")
print("finished without a failed check")
```

Running it gives:

```
reduced mass = 40000 m_e
input C6 = 2000 E_h a0^6; well depth = 0.002 E_h
C12 = 5.0000e+08 E_h a0^12; zero of V = 7.9370 a0
1 E_h = 219474.631 cm^-1
number of levels = 27; WKB vD = 26.3858
largest relative change on finer grid = 3.1e-12
I_6 = 0.431185; k_6 = 1.717315e-02 atomic units
law coefficient eps/(vD-v)^3 = 0.024855 cm^-1
v | eps (cm^-1) | law, no fit (cm^-1) | outer R (a0) | WKB index - v
17 | 20.19 | 20.551 | 16.67 | 0.0016
18 | 14.443 | 14.657 | 17.64 | 0.0018
19 | 9.8949 | 10.014 | 18.80 | 0.0020
20 | 6.4105 | 6.4723 | 20.21 | 0.0023
21 | 3.8532 | 3.883 | 22.01 | 0.0027
22 | 2.0833 | 2.0968 | 24.39 | 0.0033
23 | 0.95867 | 0.9647 | 27.76 | 0.0042
24 | 0.33462 | 0.33752 | 33.08 | 0.0059
25 | 0.064711 | 0.066144 | 43.51 | 0.0099
26 | 0.0010834 | 0.0014269 | 86.02 | 0.0338
last level: law / computed = 1.317
v=23: -dv/deps full = 1.1777 cm, tail only = 1.1748 cm
v=23: share of period beyond half outer R = 0.9623
gamma closed form = 0.003190 cm; from action = 0.003164 cm
threshold shift: n=6 0.12524, n=5 0.16687 (index units)
n=3, Cn=4 E_h a0^n, v=86-100: exponent 6.0018 (law 6.0000), worst error 0.216 %
n=5, Cn=250 E_h a0^n, v=28-32: exponent 3.3324 (law 3.3333), worst error 0.636 %
n=6, Cn=2000 E_h a0^n, v=20-25: exponent 3.0077 (law 3.0000), worst error 2.214 %
line, high levels, v=20-25: C6 = 2025.8 E_h a0^6, error +1.29 %, vD = 26.3828
line, deep levels, v=8-13: C6 = 2507.7 E_h a0^6, error +25.38 %, vD = 26.7575
line, with last level, v=21-26: C6 = 1965.1 E_h a0^6, error -1.74 %, vD = 26.3639
with cubic term, v=17-23: C6 = 1997.9 E_h a0^6, error -0.10 %, vD = 26.3808
fitted cubic coefficient = 0.002581 cm
cubic-fit C6 converted = 9.6287e+06 cm^-1 Angstrom^6
deeper well, depth 0.003 E_h: levels = 31, WKB vD = 30.2765
deeper well, v=21-27: C6 = 1994.7 E_h a0^6, error -0.27 %
finished without a failed check
```
